# Interface potential steps under normalized filters and double box averaging

## Two charged sheets

Place a sheet of areal charge $+q$ at $z=-s/2$ and a sheet of charge $-q$ at $z=+s/2$, with $q$ in elementary charges per area. An electron has constant potential energy on the left, climbs a straight ramp between the sheets, and has constant energy again on the right. The climb is $\Delta U=Kqs$, where $K=e/\varepsilon_0=18.0951$ V nm. It is positive because the electron moves away from positive charge towards negative charge. For $q=0.30\ \mathrm{nm^{-2}}$ and $s=0.20$ nm,

$$
\Delta U=18.0951\times0.30\times0.20\ \mathrm{eV}=1.0857\ \mathrm{eV}.
$$

Now replace $U(z)$ by its average over a window of length $L$ centred at $z$. The ramp becomes wider and rounder. Once the whole window lies on one side of the sheets, however, it averages a constant and returns that constant. The step is unchanged.

A real contact adds a difficulty: the potential oscillates in both crystals, so there are no constants to read. The first result below extends the sheet argument to general localized charges and filters. The second produces the missing constants.

## Conventions

Let $n(z)$ be the total charge density, ions plus electrons, averaged over planes parallel to the interface and divided by $e$. The electrostatic potential obeys $\phi''=-en/\varepsilon_0$. An electron has energy $-e\phi$, whose value in eV is called $U$. Hence

$$
U''(z)=K\,n(z).
$$

In Hartree atomic units $K=4\pi$. The left crystal is the metal and the right one the semiconductor; $\Delta U$ means right minus left. A bar denotes a filtered quantity,

$$
\bar f(z)=\int w(t)\,f(z-t)\,dt,\qquad \int w(t)\,dt=1,\qquad \int|w(t)|\,dt<\infty .
$$

The filter $w$ may be off-centre and may be negative in places.

## A localized neutral charge

Assume that $\int(1+|z|)\,|n|\,dz$ is finite, that $Q=\int n\,dz=0$, and that the field vanishes far to the left. Define $p=\int z\,n\,dz$. One integration gives

$$
U'(z)=K\int_{-\infty}^{z}n(x)\,dx .
$$

Integrate again and exchange the order of integration. A charge at $x$ contributes to $U'$ over the interval from $x$ to $z$, of length $z-x$, so

$$
U(z)-U(-\infty)=K\int_{-\infty}^{z}(z-x)\,n(x)\,dx
=Kz\int_{-\infty}^{z}n\,dx-K\int_{-\infty}^{z}x\,n\,dx .
$$

By neutrality the first integral equals $-\int_z^\infty n\,dx$. For $z>0$ its product with $z$ is therefore at most $\int_z^\infty x|n|\,dx$ in magnitude, which tends to zero. What remains is

$$
\Delta U=-K\,p .
$$

For the two sheets $p=-qs$, which returns $+Kqs$.

### Proof through the potential

$U$ is bounded and has limits $U(\pm\infty)$. In $\bar U(z)=\int w(t)U(z-t)\,dt$ the integrand is bounded by $|w(t)|\max|U|$, which is integrable and independent of $z$. Dominated convergence permits the limit inside the integral:

$$
\bar U(\pm\infty)=U(\pm\infty)\int w(t)\,dt=U(\pm\infty).
$$

Thus $\Delta\bar U=\Delta U$. If the integral of $w$ were $c$ instead of 1, the step would be multiplied by $c$.

The limit may be approached slowly. Take a Lorentzian $w=(\gamma/\pi)/(t^2+\gamma^2)$ and a sharp step at $z=0$. Then

$$
\frac{\bar U(Z)-\bar U(-Z)}{\Delta U}=\int_{-Z}^{Z}w\,dt=\frac{2}{\pi}\arctan\frac{Z}{\gamma}\simeq1-\frac{2\gamma}{\pi Z}\qquad(Z\gg\gamma).
$$

With $\gamma=0.1$ nm, 0.64% of the step is still missing between $-10$ and $+10$ nm. A filter of finite length avoids this.

### Proof through the charge

Differentiation commutes with convolution, so $\bar U''=K\bar n$. Suppose also that $w$ has a finite first absolute moment, and let $m_1=\int t\,w\,dt$. With $x=z-t$,

$$
\bar Q=\iint w(t)n(x)\,dx\,dt=Q,
$$

$$
\bar p=\iint(x+t)\,w(t)n(x)\,dx\,dt=p+Q\,m_1 .
$$

Neutrality is what makes the centre of the filter irrelevant. An excess charge of 0.05 e/nm² filtered by a box from 0.3 to 1.1 nm, for which $m_1=0.7$ nm, shifts the dipole by 0.035 e/nm. Such a charge also leaves a field difference $KQ$ between the two sides, so a constant step no longer exists.

As a less symmetric test, charges of $+0.30$, $-0.20$ and $-0.10$ e/nm² were centred at $-0.10$, $0.05$ and $0.25$ nm. Their dipole is $-0.030-0.010-0.025=-0.065$ e/nm, and the step is 1.1762 eV. The off-centre box, a one-sided exponential and a partly negative filter all returned 1.1762 eV.

## Two crystals, two boxes

The raw charge of a contact is not localized, because it oscillates throughout both crystals. Its dipole depends on where the integral is cut. Integration by parts shows why:

$$
-K\int_{z_1}^{z_2}z\,n\,dz=-\bigl[zU'\bigr]_{z_1}^{z_2}+\bigl[U\bigr]_{z_1}^{z_2}.
$$

The oscillating field $U'$ is multiplied by the distance $z$. In the example below, with the left cut fixed at $-2.4$ nm, moving the right cut through one period starting at $2.5$ nm makes this "step" range from $-249$ to $+228$ eV. The range widens as the right cut is placed farther out.

Assume instead that $U$ is bounded and approaches bulk potentials:

$$
U-u_L\to0\ (z\to-\infty),\qquad U-u_R\to0\ (z\to+\infty),
$$

with $u_L$ of period $a$ and $u_R$ of period $b$. This excludes a macroscopic field in either crystal. Let $B_L$ denote the centred box average

$$
(B_Lf)(z)=\frac1L\int_{-L/2}^{L/2}f(z-t)\,dt .
$$

Acting on a harmonic, it gives

$$
B_Le^{ikz}=e^{ikz}\,\frac{e^{ikL/2}-e^{-ikL/2}}{ikL}
=e^{ikz}\,\frac{\sin(kL/2)}{kL/2}.
$$

For $L=a$ and $k=2\pi j/a$ with integer $j\neq0$, the sine is $\sin\pi j=0$. Every harmonic of the left crystal vanishes and its mean $\langle u_L\rangle$ survives. The box $b$ does the same for the right crystal.

One box is not enough in general. Box $a$ multiplies the first harmonic on the right by $\sin(\pi a/b)/(\pi a/b)$, which is zero only if $a$ is a multiple of $b$.

Use both, $\bar U=B_aB_bU$. The order is immaterial because the two integrals can be exchanged. On the right, write $U=u_R+r$ with $r\to0$. Box $b$ turns $u_R$ into $\langle u_R\rangle$, and box $a$ leaves that constant alone. The combined filter reaches a distance $(a+b)/2$ to either side, so the filtered remainder is no larger than the largest $|r|$ within that reach, and tends to zero. The same argument with the order reversed applies on the left. Therefore

$$
\boxed{\Delta\bar U=\langle u_R\rangle-\langle u_L\rangle .}
$$

The combined filter is a trapezoid of full width $a+b$, flat-top width $|b-a|$ and height $1/\max(a,b)$.

### The filtered charge is localized

The derivative of a box average is a difference: $(B_Lf)'(z)=[f(z+L/2)-f(z-L/2)]/L$. Using one derivative on each box gives

$$
\bar n(z)=\frac{1}{Kab}\Bigl[U\bigl(z+\tfrac{a+b}{2}\bigr)-U\bigl(z+\tfrac{a-b}{2}\bigr)-U\bigl(z-\tfrac{a-b}{2}\bigr)+U\bigl(z-\tfrac{a+b}{2}\bigr)\Bigr].
$$

The first two arguments differ by $b$, as do the last two. A potential of period $b$ cancels. Pairing the first with the third and the second with the fourth gives differences of $a$, so a potential of period $a$ cancels as well. Deep in either crystal, $|\bar n|$ is at most $4\max|r|/(Kab)$, with the maximum taken within the reach of the filter. If $r$ decays exponentially, so does $\bar n$.

By the same difference formula $\bar U'\to0$ on both sides, hence $\int\bar n\,dz=0$. Since $z\bar U'\to0$ too for such a remainder,

$$
-K\int z\,\bar n\,dz=-\bigl[z\bar U'\bigr]_{-\infty}^{\infty}+\bigl[\bar U\bigr]_{-\infty}^{\infty}=\Delta\bar U .
$$

The theorem for localized charges now applies to $\bar n$: any further normalized filter preserves the step.

### Other filters give the same answer

Let $v$ be any normalized, absolutely integrable filter that turns both $u_L$ and $u_R$ into constants. Averaging $v*u_L$ over one period gives $\langle u_L\rangle\int v\,dt=\langle u_L\rangle$, so the constant must be the bulk mean. The same holds on the right, and dominated convergence removes the remainders. The step is a property of the two bulk limits and not of the chosen filter.

For commensurate periods a single box whose length is their least common multiple also works. Unless one period is a multiple of the other, this box is longer than $a+b$ and needs thicker layers.

## What the step contains

Suppose each crystal consists of neutral planes without a dipole, and that a localized transfer charge of dipole $p_{\rm int}$ is added. Let $v(z)$ be the potential of the planes in one right-hand period, zero outside them. The bulk potential is $\sum_jv(z-jb)$, with mean $b^{-1}\int v\,dz$. Two integrations by parts, whose boundary terms vanish, give

$$
\int v\,dz=\int v\left(\frac{z^2}{2}\right)''dz=\int v''\,\frac{z^2}{2}\,dz=\frac K2M_R,\qquad M_R=\int z^2n_{\rm period}\,dz .
$$

Neutrality and zero dipole make $M_R$ independent of the origin for each plane. With the analogous $M_L$,

$$
\Delta\bar U=-Kp_{\rm int}+\frac K2\left(\frac{M_R}{b}-\frac{M_L}{a}\right).
$$

The step is therefore not a pure interface dipole: it includes bulk quadrupoles, which depend on how the ion cores are represented. For a barrier, the semiconductor band edge $\epsilon_c$ and the metal Fermi level $\epsilon_F$ must each be measured from the mean of the same kind of potential in a bulk calculation. The electron barrier is then

$$
\Phi_n=(\bar U_R+\epsilon_c)-(\bar U_L+\epsilon_F)=\Delta\bar U+\epsilon_c-\epsilon_F .
$$

## Worked contact

The model has $a=0.20$ nm, $b=0.28$ nm and a cell area of 0.16 nm². Each left plane has 3 valence charges per cell. Each right period has one plane with 5 and one with 3, half a period apart. Ion charges are Gaussians of width 0.03 nm; the compensating electrons have width 0.07 nm on the left and 0.08 nm on the right. The transfer charge is that of the opening example, with its sheets broadened to Gaussians, which leaves the dipole unchanged.

A neutral plane of ion charge $\sigma$ has second moment $\sigma(s_i^2-s_e^2)$, where $s_i$ and $s_e$ are the ion and electron widths. Thus

$$
M_L=\frac{3}{0.16}(0.0009-0.0049)=-0.075,\qquad
M_R=\frac{8}{0.16}(0.0009-0.0064)=-0.275,
$$

both in units of $e$. The left mean is $9.0476\times(-0.075)/0.20=-3.393$ eV. The right mean without transfer is $9.0476\times(-0.275)/0.28=-8.886$ eV. Their difference is $-5.493$ eV, and

$$
\Delta\bar U=1.086-5.493=-4.407\ \mathrm{eV}=-0.1620\ \text{hartree}.
$$

Integrating the density twice and filtering the resulting potential gives plateaus of $-3.393$ and $-7.800$ eV, hence the same step. The dipole of the filtered charge and a single box of $1.4\ \mathrm{nm}=7a=5b$ also reproduce it. The peak-to-peak ripple shows what each box does:

| Filter | Left (eV) | Right (eV) |
|---|---:|---:|
| none | 3.81 | 4.88 |
| box $a$ | 0.00 | 1.43 |
| box $b$ | 0.82 | 0.00 |
| both | 0.00 | 0.00 |

With box $a$ alone, a reading on the right can land anywhere in a range of 1.43 eV. The first harmonic alone would give 1.34 eV peak to peak: its raw amplitude of 1.917 eV times the factor 0.348 is 0.668 eV. The higher harmonics also survive and change the shape of the ripple; peak-to-peak values of separate harmonics do not simply add. Further values are in the numerical output.

## Implementation and error sizes

**Sampling.** A box length need not be a whole number of grid steps. In a periodic cell, expand $U$ in a Fourier series and multiply each coefficient by

$$
\frac{\sin(ka/2)}{ka/2}\,\frac{\sin(kb/2)}{kb/2},
$$

with the value 1 at $k=0$. This follows directly from the action of $B_L$ on a harmonic.

**Box length.** Use the layer periods of the calculation itself, after relaxation. If the box is $b(1+\delta)$, the first right-hand harmonic acquires the factor

$$
\frac{\sin[\pi(1+\delta)]}{\pi(1+\delta)}=-\frac{\sin\pi\delta}{\pi(1+\delta)}\simeq-\delta .
$$

The other box reduces it further. With $b$ 1% too long the remaining first-harmonic amplitude is 6.6 meV on the right; with $a$ 1% too long it is 4.1 meV on the left. Higher harmonics acquire a factor of about the same magnitude $\delta$: on the right the second harmonic leaves another 2.8 meV, and the largest deviation from the mean is 9.4 meV on the right and 4.2 meV on the left. The mean is unaffected, since the filter is still normalized.

**Layer thickness.** If a layer of thickness $T$ is disturbed to a depth $D$ at each face, the flat plateau has length $T-2D-(a+b)$. Here $a+b=0.48$ nm. A single 1.4 nm box would cost 1.4 nm instead.

**Slow interface tails.** Let a charge $-q$ extend into the semiconductor as $-(q/\lambda)e^{-z/\lambda}$, balanced by $+q$ at $z=0$. Integrating $U''=Kn$ twice gives a missing step $Kq\lambda e^{-z/\lambda}$. Each box multiplies this exponential by

$$
\frac1L\int_{-L/2}^{L/2}e^{t/\lambda}\,dt=\frac{\sinh(L/2\lambda)}{L/2\lambda},
$$

provided the filter stays within $z>0$. For $\lambda=0.3$ nm both boxes together enlarge the tail by 5.6%. If the whole 0.30 e/nm² were in this tail, 61 meV would be missing at 1.0 nm and 0.4 meV at 2.5 nm. A flat-looking plateau in a thin slab should therefore be checked against a thicker one.

**Fields and curvature.** A centred filter leaves a linear potential unchanged, whereas an off-centre one shifts $Fz$ by $-Fm_1$. For $U=cz^2/2$ the shift is $c/2$ times the mean of $t^2$. A box has mean square $L^2/12$, and the cross term of two centred boxes vanishes, so the shift is $c(a^2+b^2)/24$.

## Relation to a real Al/GaAs(001) contact

The periods, the cell area and the right-hand valence charges are rough values for Al/GaAs(001). A real Al(001) plane has two atoms, hence 6 valence charges, in a cell of this area; the model's left planes carry only half of that. The Gaussian widths and the charge transfer are chosen, not computed self-consistently, so $-4.4$ eV is neither a predicted step for that contact nor a barrier. Exchange-correlation and the bulk band energies are absent. At fixed transfer distance, a 10% change in transferred charge alone would move the step by 0.11 eV. Real interfaces may also contain defects, reactions and lateral variations; their effect on the step is not estimated here.

Doping breaks the assumption of flat plateaus. Take rough n-type values: $N=10^{17}\ \mathrm{cm^{-3}}$, relative permittivity $\varepsilon_r=13$, and band bending $V=0.7$ eV. In full depletion the curvature has magnitude $c=KN/\varepsilon_r$. A parabola of height $V=cW^2/2$ has end slope $F=cW=\sqrt{2cV}$. This gives $W=100$ nm and $F=0.14$ MV/cm. The bands bend by about 34 meV over the first 2.5 nm, so a reading there must be extrapolated back to the interface. The filter's own curvature shift is only $7\times10^{-7}$ eV.

Transport can also see a lower barrier than the electrostatic one. The image energy $-A/x$, with $A=K/(16\pi\varepsilon_r)$, combines with $-Fx$ to give a maximum at $x=\sqrt{A/F}$. The barrier is lowered there by $2\sqrt{AF}=\sqrt{KF/(4\pi\varepsilon_r)}=39$ meV. For tunnelling at the foot of the parabola, with $c$ expressed in SI energy units, the semiclassical exponent is

$$
\frac2\hbar\int_0^W\sqrt{2m\,\frac{cx^2}{2}}\,dx=\frac{\sqrt{mc}}{\hbar}W^2=\frac{V}{E_{00}},\qquad E_{00}=\frac\hbar2\sqrt{\frac cm}.
$$

For $m=0.067\,m_e$ this energy is 6.3 meV, well below $kT=25.9$ meV at 300 K, so few electrons cross at the foot of the barrier. The band-edge mass overestimates the decay this deep in the gap: a two-band dispersion with a 1.42 eV gap lowers the exponent from 111 to about 96, which leaves the conclusion unchanged. Tunnelling just below the top is still important. There the barrier is nearly a triangle of slope $F$, and without image lowering the exponent at a depth $kT$ below the top is, with $F$ in SI force units,

$$
\frac{4\sqrt{2m}\,(kT)^{3/2}}{3\hbar F}\approx0.53 .
$$

The semiclassical transmission is then about 0.6. This is only a rough estimate, because the exponent is not large and reflection at the abrupt edge of the barrier is ignored; matching the wave to a free-electron metal with an Al-like band depth of about 12 eV lowers it to about 0.3. The triangle also ignores the image force, whose 39 meV lowering exceeds $kT$, so this energy lies 13 meV above the rounded top. At a depth $kT$ below the lowered top the barrier is wider: the exponent is about 1.2 and the semiclassical transmission about 0.3. The Boltzmann factor at this depth is, however, 2.7 times that at the top, and the product of about 0.8 is not small, so tunnelling cannot be neglected in the current even at this doping. Since $E_{00}$ grows as $\sqrt N$, heavier doping moves the tunnelling to lower energies.

## Values computed for the example and the checks

```
LOCALIZED CHARGE
K = e/epsilon_0: 18.0951 V nm
step by integrating the density twice: 1.1762 eV
step from the dipole formula: 1.1762 eV
step after off-centre box 0.3 to 1.1 nm: 1.1762 eV
step after one-sided exponential, 0.5 nm: 1.1762 eV
step after partly negative filter: 1.1762 eV
dipole shift by that box if net charge is 0.05 e/nm^2: 0.0350 e/nm
Lorentzian (0.1 nm) shortfall between -10 and 10 nm: 0.637 %
CONTACT MODEL
left period a: 0.20 nm
right period b: 0.28 nm
cell area: 0.16 nm^2
ion plane width: 0.03 nm
electron plane width, left: 0.07 nm
electron plane width, right: 0.08 nm
transferred charge: 0.30 e/nm^2
transfer distance: 0.20 nm
peak-to-peak ripple, no box: left 3.8112 eV, right 4.8810 eV
peak-to-peak ripple, box a: left 0.0000 eV, right 1.4261 eV
peak-to-peak ripple, box b: left 0.8205 eV, right 0.0000 eV
peak-to-peak ripple, both boxes: left 0.0000 eV, right 0.0000 eV
left plateau: -3.3928 eV
right plateau: -7.8003 eV
step between plateaus: -4.4075 eV
same step: -0.16197 hartree
transfer-dipole part by formula: 1.0857 eV
quadrupole part by formula: -5.4932 eV
sum of the two parts: -4.4075 eV
step with one 1.4 nm box instead: -4.4075 eV
step from dipole of filtered charge: -4.4075 eV
raw dipole 'step' as right cutoff moves one period: -249.0 to 227.7 eV
right first-harmonic amplitude, no box: 1.9175 eV
factor left by box a on the right: 0.3484
right amplitude, both boxes, b 1% too long: 6.6134 meV
left amplitude, both boxes, a 1% too long: 4.0641 meV
NEGLECTED EFFECTS
inputs: donors 1e+17 cm^-3, permittivity 13, bending 0.7 V, mass 0.067 m_e, T 300 K
depletion width: 100.3 nm
interface field: 0.140 MV/cm
band bending over first 2.5 nm: 34.5 meV
plateau shift from depletion curvature: 6.9e-07 eV
image-force lowering: 39.3 meV
tunnelling energy E00: 6.29 meV
thermal energy kT: 25.85 meV
donors / conduction-band density of states: 0.23
assumed decay length of interface charge: 0.3 nm
tail enlargement by both boxes: 1.0560
step still missing 1.0 nm from contact: 61.35 meV
step still missing 2.5 nm from contact: 0.41 meV
```
